Fowler-Nordheim Emission Averaged over a Gaussian Spread of Local Field

**Problem**

Electrons tunnel from silicon into the SiO₂ layer of a high-k gate stack. The emission at a place where the local oxide field is F is governed by the Fowler-Nordheim exponential exp(−B/F). The field varies over the gate area as a Gaussian with mean F₀ and a relative rms spread s = 0.05, and B/F₀ = 24.

(a) By what factor does the spread raise the area average of the exponential above its value at the mean field?

(b) Which parts of the area carry the current, and how large must the area be for the average to be reproducible?

(c) What changes if 1/F, rather than F, is Gaussian?

(d) How far do the F² prefactor and the main effects outside the simple barrier model move the answer?

For numbers, take a barrier φ = 3.1 eV, an oxide mass m = 0.42 electron masses and an oxide thickness t = 5.0 nm, with HfO₂ above the oxide. These are rough values for a thick-oxide transistor.

**Solution**

**The barrier constant**

The algebra is in atomic units, so ħ, the electron mass and the elementary charge are 1, and F is the magnitude of the force on the electron. At depth y in the oxide the barrier stands φ − Fy above the electron's energy. It ends at y = φ/F. The WKB transmission is exp(−G), with

G = 2 ∫₀^(φ/F) √[2m(φ − Fy)] dy.

Put u = φ − Fy, so that dy = −du/F and the limits become φ and 0. Reversing them removes the minus sign:

G = (2√(2m)/F) ∫₀^φ √u du = (4/3)√(2m) φ^(3/2)/F.

Hence B = (4/3)√(2m) φ^(3/2). With 27.211 eV to the atomic unit of energy, φ = 0.1139, and

B = 1.3333 × √0.84 × 0.1139^(3/2) = 0.0470.

The atomic unit of field is 5142 MV/cm, which gives B = 241.6 MV/cm. The mean field is then F₀ = 241.6/24 = 10.07 MV/cm, and its rms spread is 0.50 MV/cm.

WKB is itself an approximation. Solving the Schrödinger equation with Airy functions for the same barrier, with the oxide continuing indefinitely, gives d ln T/d ln F = 24.02 at F₀, where T is the transmission. The exponential alone gives 24, so its field dependence is sound here.

**Setting up the average**

Write F = F₀(1 + x) and b = B/F₀. The deviation x has mean zero and rms s. The required factor is

R = ∫₋₁^∞ g(x) exp[b − b/(1 + x)] dx,

g(x) = exp[−x²/(2s²)]/(s√(2π)).

The lower limit matters in principle. A Gaussian has a tail at F < 0, where the field pushes electrons back and there is no forward emission. If the formula were used there, setting x = −1 − δ would turn −b/(1 + x) into +b/δ, and the integral would diverge as δ → 0. The emission is therefore zero for F ≤ 0. In practice the cut is harmless: it lies 20 rms spreads below the mean, and even discarding all x < −0.5 changes R by less than one part in 10⁸.

Averaging point by point also assumes that the field changes little over the tunnelling distance, both along and across the electron's path. That distance is φ/F₀ = 3.1 eV/(1.007 V/nm) = 3.08 nm, so the patches of different field must be considerably wider than about 3 nm.

**The linear estimate**

Multiplying (1 − x + x²) by (1 + x) gives 1 + x³. Dividing by 1 + x and rearranging,

1/(1 + x) = 1 − x + x² − x³/(1 + x).

The exponent in R is therefore, without approximation,

b − b/(1 + x) = bx − bx² + bx³/(1 + x).

Keep the first term only. Completing the square,

bx − x²/(2s²) = −(x − bs²)²/(2s²) + b²s²/2.

The remaining Gaussian integrates to 1, apart from a negligible tail, so

R₁ = exp(b²s²/2) = exp(1.20²/2) = exp(0.72) = 2.054.

This is too crude. In the shifted Gaussian the mean of x² is (bs²)² + s² = 0.0036 + 0.0025 = 0.0061. The neglected term −bx² thus averages −24 × 0.0061 = −0.146, which is enough to lower the result by more than a tenth. A small x² is no reason to drop a term that is multiplied by 24 inside an exponential.

**The quadratic estimate**

Now keep bx − bx². Together with the Gaussian weight the exponent is

bx − bx² − x²/(2s²) = bx − qx²/(2s²), with q = 1 + 2bs².

Let μ = bs²/q. Then b = qμ/s², and

bx − qx²/(2s²) = −q(x − μ)²/(2s²) + qμ²/(2s²).

The last term equals b²s²/(2q). The Gaussian in x − μ has variance v = s²/q, so its integral is s√(2π)/√q. Division by the original normalization s√(2π) leaves

R₂ = q^(−1/2) exp[b²s²/(2q)].

The lower limit has been moved from −1 to −∞, which is safe because the integrand is now an ordinary Gaussian centred some 22 of its own widths above −1. With 2bs² = 0.12 and q = 1.12,

R₂ = exp(1.44/2.24)/√1.12 = 1.902/1.058 = 1.797.

**The cubic correction**

The term left out so far multiplies R₂ by the average of exp[bx³/(1 + x)] over the Gaussian with mean μ and variance v. To leading order this average is 1 + b⟨x³⟩. Put x = μ + η, where η has mean zero and variance v. The odd moments of η vanish, so

⟨x³⟩ = μ³ + 3μ⟨η²⟩ = μ³ + 3μv.

Here μ = 0.06/1.12 = 0.0536 and v = 0.0025/1.12 = 0.00223. Therefore

b⟨x³⟩ = 24 × (0.000154 + 0.000359) = 0.0123,

R ≈ 1.797 × 1.0123 = 1.819.

Direct integration of the definition gives R = 1.817. A random sample of 400,000 patches gives 1.816, in agreement within its sampling error. **The answer to (a) is a factor of about 1.8.**

**Small and large spreads**

For a very small spread, expand the emission about x = 0. With f(x) = exp[b − b/(1 + x)],

f′ = b f/(1 + x)²,

f″ = [b²/(1 + x)⁴ − 2b/(1 + x)³] f.

At x = 0 the second derivative is b² − 2b. The term linear in x averages to zero, and ⟨x²⟩ = s², so

R ≈ 1 + (b² − 2b)s²/2.

A small spread raises the average when b > 2, because the emission is then a convex function of field at the mean. For b = 24 and s = 0.02 the formula gives 1 + 528 × 0.0004/2 = 1.106.

The following cases keep b = 24 fixed.

| rms spread | R₂ | direct R |
|---|---|---|
| 2 percent | 1.109 | 1.109 |
| 5 percent | 1.797 | 1.817 |
| 10 percent | 5.754 | 6.767 |

At 10 percent, R₂ is 15 percent below the direct value. There q = 1.48, and b⟨x³⟩ has grown to 0.18, so the cubic term is no longer a small correction. The quadratic estimate needs b⟨x³⟩ to be small, which is a stronger demand than a small s.

**Where the current flows**

The quantity μ is the mean field deviation weighted by current instead of area. The quadratic estimate puts it at 5.36 percent, with an rms width of 4.72 percent; direct integration gives 5.43 and 4.76 percent. The typical emitting patch thus lies about one rms spread above the mean field. The half of the area with F > F₀ carries 87 percent of the emission, when emission is represented by the exponential.

A uniform field F_u would give the same average if exp(−B/F_u) = R exp(−B/F₀). Taking logarithms,

B/F_u = b − ln R, so F_u = F₀/(1 − ln R/b).

Since ln 1.817 = 0.597, F_u is about 2.5 percent above F₀, or 10.3 MV/cm. A uniform-field reading of the current would hide the spread in this modest shift.

For a finite area, let e = exp[b − b/(1 + x)] be the emission of one patch relative to that at F₀. Its mean is R(b). Its square is exp[2b − 2b/(1 + x)], which is the same function with b doubled, so ⟨e²⟩ = R(2b). The relative variance of one patch is

⟨e²⟩/⟨e⟩² − 1 = R(2b)/R(b)² − 1 = 1.96.

For N independent patches of equal area, the variance of the mean is smaller by N. A relative scatter of 10 percent from one gate to another needs 1.96/N = 0.01, or N ≈ 196. The area needed is N times the area of one patch: for patches 10 nm square, chosen as an illustration, it is about 0.02 µm². A gate with only a few patches can lie far from the factor 1.8. This completes part (b).

**Gaussian inverse field**

Suppose the local field is V/t, with a fixed voltage V and a Gaussian thickness t. Then 1/F is Gaussian. Let F₀ now denote the field at the mean thickness, and write 1/F = (1 + z)/F₀, where z has rms s. The exponent is linear in z:

exp(−B/F)/exp(−B/F₀) = exp(−bz).

Its Gaussian average follows from the same completion of the square as before, with the sign of the shift reversed:

⟨exp(−bz)⟩ = exp(b²s²/2) = 2.054.

The linear estimate, which was too high for Gaussian F, is the full result for Gaussian 1/F. The unphysical range z < −1 again contributes negligibly.

The reference field accounts for part of the difference. From F = F₀/(1 + z) ≈ F₀(1 − z + z²), the area mean of F is about F₀(1 + s²). The exponential at that higher field is larger by about exp(bs²) = exp(0.06). Relative to the true mean field, the enhancement is therefore about exp(0.72 − 0.06) = 1.93. An rms value alone does not fix the answer: the shape of the distribution and the choice of reference field both enter.

**Other emission laws**

Let J(x) be an emission law whose logarithm is close to a quadratic over the fields that carry the current, and expand that logarithm about the mean field:

ln J(x) ≈ ln J(0) + nx + cx²/2.

The integral has the form already done, with b replaced by n in the linear term and −b replaced by c/2 in the quadratic one. Thus q becomes 1 − cs², and

R ≈ (1 − cs²)^(−1/2) exp{n²s²/[2(1 − cs²)]}, for cs² < 1.

The leading enhancement is set by n = d ln J/d ln F, the logarithmic slope in field. The size of the tunnelling exponent matters through this slope.

The usual Fowler-Nordheim current is proportional to F² exp(−B/F). Its logarithm contains 2 ln(1 + x) = 2x − x² + …, so n = b + 2 = 26 and c = −2b − 2 = −50. Then 1 − cs² = 1.125, and

R ≈ exp(1.69/2.25)/√1.125 = 2.00.

Direct averaging gives 2.02. The exponential is thus raised about 1.8 times, and the current density about 2.0 times.

The next table gives directly averaged values. Each row changes the simple model separately, with F Gaussian and F₀ and s held fixed. The 400 K row includes the F² prefactor; the rows below it do not.

| emission law | slope n | R |
|---|---|---|
| exponential alone | 24.00 | 1.82 |
| with F² | 26.00 | 2.02 |
| with F², at 400 K | 25.37 | 1.96 |
| image force | 23.68 | 1.79 |
| silicon confinement | 22.44 | 1.68 |
| two-band oxide | 21.34 | 1.60 |
| interface reflection | −0.4 | 1.13 |

*Temperature.* An electron at energy E above the Fermi level meets a lower barrier. For small E/φ its exponent changes from −B/F to

−(B/F)(1 − E/φ)^(3/2) ≈ −B/F + 3BE/(2φF).

The gain for hot electrons is greater at low field, so heat weakens the field dependence. At 400 K, with a metal-like supply of electrons, the current at F₀ rises 1.33 times, but R falls slightly from 2.02 to 1.96.

*Image force.* The image attraction lowers and rounds the barrier. The row uses a rough optical permittivity of 2.1 and the image strength of a perfect metal, which is an upper bound on the attraction towards silicon. The effect on R is small.

*Confinement.* The field at the silicon surface lifts the lowest electron level by an energy E₀ and lowers the barrier to φ − E₀. The field F_s in the silicon is one third of the oxide field, from the permittivity ratio 3.9/11.7. For a triangular well without screening, with a hard wall at the surface and a rough silicon mass m_s = 0.92, the first zero of the Airy function gives E₀ = 2.338 [F_s²/(2m_s)]^(1/3) = 0.391 eV, an upper estimate. The exponent then falls to

b′ = 24 × (2.709/3.1)^(3/2) = 19.6.

In such a well E₀ varies as F^(2/3), so dE₀/d ln F = 2E₀/3. Differentiating −B(φ − E₀)^(3/2)/(φ^(3/2)F) with respect to ln F gives

n = b′[1 + (3/2)(2E₀/3)/(φ − E₀)] = 19.6 × (1 + 0.391/2.709) = 22.4.

A pure exponential with b = 19.6 would give R of only about 1.5. The confined level gives 1.68, because the barrier itself falls as the field rises.

*Oxide bands.* If 0.42 is read as the mass at the oxide band edge, and not as a value fitted to the parabolic formula, the forbidden gap reduces the decay rate under the barrier. For a two-band relation with a rough gap of 9 eV, the exponent is multiplied by 0.889. The slope becomes 0.889 × 24 = 21.3, and R falls to 1.60.

*Interface reflection.* The last row differs in kind. An electron leaves the barrier at 3.08 nm, but part of its wave is reflected where the oxide meets the high-k layer at 5.0 nm. The WKB phase of the round trip between these points is

θ = 2 ∫ √[2m(Fy − φ)] dy = (B/F)[(Ft − φ)/φ]^(3/2).

At F₀, Ft = 5.03 eV and θ = 24 × (1.93/3.1)^(3/2) = 11.8 rad. Differentiation at fixed thickness gives

dθ/d ln F = θ[(3/2)Ft/(Ft − φ) − 1] = 11.8 × (3.90 − 1) ≈ 34.

A field change of 5 percent therefore shifts the phase by about 1.7 rad. The patches sample different parts of an interference pattern, and the slope at one field cannot represent them. At F₀ the interference nearly cancels the ordinary slope of 24, leaving about −0.4.

The value 1.13 belongs to this thickness, one emitter kinetic energy of 0.1 eV, a rough high-k mass of 0.2 electron masses, a rough downward band step of 1.6 eV from oxide to high-k layer, a sharp interface, full coherence and a flat high-k band. It is not a general correction factor. With everything else unchanged, thicknesses between 4.6 and 5.4 nm give values from about 0.9 to 4.0, mainly because the emission at F₀, which serves as the reference, may lie near a crest or a trough of the interference; the area average itself varies less. The estimate of 1.8 therefore requires the coherent reflected wave to have little influence.

**The real gate stack**

The example suits a high-k transistor with a thick oxide under electrical stress. A field of 10 MV/cm is far above normal operation and close to a rough breakdown field of 12 MV/cm. With the assumed spread, 0.006 percent of the area exceeds 12 MV/cm and carries 0.2 percent of the emission. The 5 percent spread is a chosen value, not a measurement. The estimate needs an oxide thicker than the tunnelling distance φ/F, about 3 nm here. In a thinner oxide the electron reaches the high-k layer before the triangular barrier ends, and the field dependence is much weaker: the WKB exponential across the oxide gives R of about 1.1 at 2.5 nm and 1.04 at 2.0 nm. The estimate therefore does not apply to transistors with a thin oxide interlayer.

Real devices also depart from the perfect, one-dimensional oxide. Among the effects sized here, coherent reflection can move R furthest, and in either direction: it gives 1.13 at 5.0 nm, but up to about 4 at nearby thicknesses. Each of the others, taken alone, leaves R between 1.6 and 2.0; confinement and the two-band oxide together lower it to about 1.5 when only the exponential is averaged, without a field-dependent prefactor. Charge trapping, current through traps, scattering in the oxide and field focusing around small features are not included, and their effect on R has not been sized. The numerical output gives some of these values to more digits.

Calculated quantities

```
B/mean field: 24.0 (dimensionless)
relative field rms: 5.0 percent
barrier (rough): 3.1 eV
oxide mass (rough): 0.42 electron masses
oxide thickness: 5.0 nm
B: 241.6 MV/cm
mean field: 10.07 MV/cm
field rms: 0.50 MV/cm
barrier exit distance: 3.08 nm
b*s: 1.20; 2*b*s^2: 0.12 (dimensionless)
linear-exponent estimate: 2.054 times
quadratic-exponent estimate: 1.797 times
with cubic correction: 1.819 times
direct area average R: 1.817 times
random-patch average: 1.816 times
Gaussian inverse field: 2.054 times
estimated weighted field shift: 5.36 percent
direct weighted field shift: 5.43 percent
estimated weighted field rms: 4.72 percent
direct weighted field rms: 4.76 percent
share from F > mean: 87.3 percent
equivalent uniform field: 10.32 MV/cm
one-patch relative variance: 1.96
patches for 10 percent scatter: 196
rms 2 percent: direct 1.109, quadratic 1.109 times
rms 5 percent: direct 1.817, quadratic 1.797 times
rms 10 percent: direct 6.767, quadratic 5.754 times
Enhancement and logarithmic field slope for each model:
exponential only: 1.817 times; slope 24.00
with F^2 prefactor: 2.024 times; slope 26.00
F^2 and 400 K supply: 1.960 times; slope 25.37
image force, metal bound: 1.788 times; slope 23.68
silicon confinement bound: 1.682 times; slope 22.44
two-band oxide: 1.604 times; slope 21.34
oxide/high-k reflection: 1.127 times; slope -0.40
Airy slope, thick oxide: 24.02 (dimensionless)
400 K current factor at mean field: 1.333 times
optical permittivity (rough): 2.1 relative
silicon normal mass (rough): 0.92 electron masses
oxide/silicon permittivity: 0.333
confinement energy bound: 0.391 eV
oxide gap (rough): 9.0 eV
two-band exponent factor: 0.889
emitter kinetic energy: 0.1 eV
high-k mass (rough): 0.2 electron masses
oxide/high-k band step (rough): 1.6 eV
breakdown field (rough): 12 MV/cm
area above it: 0.0062 percent
current above it: 0.20 percent
```
